# Copper–TaN interface energy and its nitrogen potential window

In the rigid-lattice model worked out below, a nitrogen-terminated interface between copper and TaN costs 1.38 J/m² where Ta2N begins to precipitate. In equilibrium with 1 mTorr of nitrogen gas at 673 K it costs 0.05 J/m². The atoms, their positions and their bonds are the same in both cases. What differs is the price of the nitrogen that the interface holds beyond the TaN formula.

## The interface excess

Consider a periodic cell containing one copper slab and one TaN slab. The two interfaces are equivalent, each with area $A$. The solids are line compounds, large enough to have bulk interiors, and in local equilibrium with the interface. The interface energy is the free energy of the cell less the value of its atoms in their reservoirs:

$$2A\gamma=G-N_{\rm Cu}\mu_{\rm Cu}-N_{\rm Ta}\mu_{\rm Ta}-N_{\rm N}\mu_{\rm N}. \tag{1}$$

Bulk copper fixes $\mu_{\rm Cu}=g_{\rm Cu}$. Bulk TaN fixes only a sum,

$$\mu_{\rm Ta}+\mu_{\rm N}=g_{\rm TaN}, \tag{2}$$

where $g$ is a free energy per formula unit. Substitution of $\mu_{\rm Ta}=g_{\rm TaN}-\mu_{\rm N}$ in (1) gives

$$\gamma=\frac{G-N_{\rm Cu}g_{\rm Cu}-N_{\rm Ta}g_{\rm TaN}-(N_{\rm N}-N_{\rm Ta})\mu_{\rm N}}{2A}. \tag{3}$$

For a fixed structure the derivative is

$$\frac{d\gamma}{d\mu_{\rm N}}=-\Gamma,\qquad \Gamma=\frac{N_{\rm N}-N_{\rm Ta}}{2A}. \tag{4}$$

An interface rich in nitrogen becomes cheaper as nitrogen becomes more available; a tantalum-rich one becomes dearer.

The copper reference must have the same strain as the copper in the cell. An error $\delta g$ per atom would add $-N_{\rm Cu}\,\delta g/2A$ to $\gamma$, which grows with slab thickness and so is no interface property.

If the nitride is instead TaN$_y$ with variable $y$, bulk equilibrium requires $d\mu_{\rm Ta}=-y\,d\mu_{\rm N}$ at fixed temperature and pressure. For an equilibrated cell, the terms from changes of $G$ and of the atom numbers cancel in the differential of (1), leaving $2A\,d\gamma=-(N_{\rm N}-yN_{\rm Ta})\,d\mu_{\rm N}$. The excess is then counted against the actual bulk composition, and the lines become curves. Below, $y=1$.

## Counting the terminations

Along [111], rocksalt TaN consists of alternating Ta and N planes. Take a slab with Ta planes outermost, and place between each outer Ta plane and the copper a nitrogen layer of coverage $\theta$, from 0 to 1. With $n+1$ Ta planes there are $n$ inner N planes. Per surface cell of area $a_{\rm s}$,

$$N_{\rm N}-N_{\rm Ta}=n+2\theta-(n+1)=2\theta-1. \tag{5}$$

Two interfaces share this number, so

$$\Gamma(\theta)=\frac{\theta-\tfrac12}{a_{\rm s}}. \tag{6}$$

The tantalum termination lacks half a nitrogen atom per surface cell, and the full nitrogen termination has half an atom too many. The half arises because cutting stoichiometric TaN between a Ta and an N plane creates both terminations together. A cell with coverage $\theta$ on one side and $1-\theta$ on the other is stoichiometric. It yields the sum $\gamma(\theta)+\gamma(1-\theta)$, which does not depend on $\mu_{\rm N}$, but it cannot divide that sum between the two sides.

For terminations $a$ and $b$ in cells with equal numbers of Cu and Ta atoms, setting the two values of (3) equal leaves $G_a-N_a\mu_{\rm N}=G_b-N_b\mu_{\rm N}$, where $N_a$ and $N_b$ count nitrogen. They cross at

$$\mu^*=\frac{G_b-G_a}{N_b-N_a}. \tag{7}$$

The stable termination has the lowest $\gamma$. Suppose $a$ is stable at $\mu_1$ and $b$ at $\mu_2>\mu_1$. Adding $\gamma_a(\mu_1)\le\gamma_b(\mu_1)$ to $\gamma_b(\mu_2)\le\gamma_a(\mu_2)$ cancels the intercepts of the lines and leaves

$$(\Gamma_b-\Gamma_a)(\mu_2-\mu_1)\ge0. \tag{8}$$

The stable nitrogen content therefore cannot fall as the potential rises.

## The allowed window

Measure the potential from half the ground-state energy of an N2 molecule, zero-point energy included:

$$\Delta\mu=\mu_{\rm N}-\tfrac12E_{{\rm N}_2}. \tag{9}$$

The formation energy of Ta$_x$N$_z$ is $\Delta G=g-xg_{\rm Ta}-\tfrac12zE_{{\rm N}_2}$. Ta2N does not precipitate if its atoms are worth no more in the reservoirs than in the compound:

$$2\mu_{\rm Ta}+\mu_{\rm N}\le g_{{\rm Ta}_2{\rm N}}. \tag{10}$$

By (2) the left side is $2g_{\rm TaN}-\mu_{\rm N}$, so $\mu_{\rm N}\ge2g_{\rm TaN}-g_{{\rm Ta}_2{\rm N}}$. When formation energies are inserted, the terms $2g_{\rm Ta}$ cancel and one $\tfrac12E_{{\rm N}_2}$ remains, which (9) removes:

$$\Delta\mu\ge2\Delta G_{\rm TaN}-\Delta G_{{\rm Ta}_2{\rm N}}. \tag{11}$$

Tantalum metal imposes $\mu_{\rm Ta}\le g_{\rm Ta}$, or $\Delta\mu\ge\Delta G_{\rm TaN}$. Comparison with (11) shows that Ta2N sets the tighter limit if $\Delta G_{{\rm Ta}_2{\rm N}}<\Delta G_{\rm TaN}$.

At the upper end, nitrogen gas does not form if $\mu_{\rm N}\le\tfrac12\mu_{{\rm N}_2}$. For $M$ molecules of an ideal gas with single-molecule partition function $q$, $F=-kT(M\ln q-M\ln M+M)$, and hence $\partial F/\partial M=-kT\ln(q/M)$. With $q=(V/\lambda^3)q_{\rm rot}q_{\rm vib}$ and $V/M=kT/p$,

$$\Delta\mu_{\rm gas}=-\frac{kT}{2}\ln\!\left[\frac{kT}{p\lambda^3}\,q_{\rm rot}q_{\rm vib}\right],\qquad \lambda=\frac{h}{\sqrt{2\pi mkT}}. \tag{12}$$

Here $m$ is the molecular mass, $q_{\rm rot}=kT/2B$ for rotational constant $B\ll kT$, and $q_{\rm vib}=1/(1-e^{-\hbar\omega/kT})$. The 2 in $q_{\rm rot}$ accounts for identical nuclei; nuclear-spin degeneracy is omitted from both gas and solids. The window is

$$2\Delta G_{\rm TaN}-\Delta G_{{\rm Ta}_2{\rm N}}\le\Delta\mu\le\Delta\mu_{\rm gas}(T,p). \tag{13}$$

Its width is the free energy of the reaction 2TaN → Ta2N + ½N2 at the chosen $T$ and $p$. If that is negative, TaN is unstable and there is no window.

Two other nitrides could close the upper end earlier. For Ta3N5 the condition is $3\mu_{\rm Ta}+5\mu_{\rm N}\le g_{{\rm Ta}_3{\rm N}_5}$. Its left side equals $3g_{\rm TaN}+2\mu_{\rm N}$, so

$$\Delta\mu\le\tfrac12\left(\Delta G_{{\rm Ta}_3{\rm N}_5}-3\Delta G_{\rm TaN}\right). \tag{14}$$

For Cu3N, $3g_{\rm Cu}+\mu_{\rm N}\le g_{{\rm Cu}_3{\rm N}}$ gives $\Delta\mu\le\Delta G_{{\rm Cu}_3{\rm N}}$. Gas sets the upper limit if $\Delta\mu_{\rm gas}$ lies below both. Atomic nitrogen from a plasma can exceed the molecular limit, and a nucleation barrier can delay any of these phases.

## Limits for a barrier anneal

Take 673 K and 1 mTorr of N2. Rough formation energies per formula unit are −2.6 eV for TaN, −2.8 eV for Ta2N, −9.0 eV for Ta3N5 and +0.8 eV for Cu3N, treated as independent of temperature. The lower limit is

$$2(-2.6)-(-2.8)=-2.4\ {\rm eV}.$$

Tantalum metal would permit −2.6 eV, so Ta2N intervenes first. For the gas, a molecular mass of 28 u, a bond length of 0.110 nm and a vibrational quantum of 0.29 eV give $B=0.000247$ eV. With $kT=0.0580$ eV, (12) gives $\Delta\mu_{\rm gas}=-1.04$ eV. The Ta3N5 limit is $(-9.0+7.8)/2=-0.6$ eV and the Cu3N limit +0.8 eV, so among these phases gas sets the upper end. Ta5N6 and Ta4N5 are left out; by the argument of (14), Ta5N6 would close the window earlier if its formation energy lay below $5(-2.6)-1.04=-14.04$ eV, or −1.28 eV per atom. The window is 1.36 eV wide.

At fixed temperature (12) gives

$$\Delta\mu_{\rm gas}(p_2)=\Delta\mu_{\rm gas}(p_1)+\tfrac12kT\ln(p_2/p_1). \tag{15}$$

The Ta2N limit therefore corresponds to about $10^{-23}$ Torr of N2. Pumping a chamber cannot in practice control such a potential; contact with a tantalum-rich solid can. Ta3N5 replaces gas as the upper limit above about $4\times10^3$ Torr.

## An atomistic example

The energies in (3) come from a pair model with round, illustrative parameters. It is not a first-principles calculation. With $x=e^{-\kappa(r-r_0)}$ and $\kappa=20$ nm⁻¹, the pair energy is $D(x^2-2x)$, except for N–N, where it is the repulsion $Dx$. Each is shifted to vanish at 0.60 nm and omitted beyond. The values of $(D,r_0)$ in eV and nm are:

- Cu–Cu (0.27, 0.256), Cu–Ta (0.35, 0.270), Cu–N (0.45, 0.200)
- Ta–Ta (0.30, 0.307), Ta–N (0.70, 0.217), N–N (0.10, 0.307)

The model's nitrogen energy zero is placed at $\tfrac12E_{{\rm N}_2}$, so $\mu_{\rm N}=\Delta\mu$ in (3). The formation energies above are separate inputs, which the pair energies do not reproduce. The last section gives the consequence.

Five TaN spacings of 0.307 nm match six copper spacings of 0.2558 nm. This gives $A=2.0406$ nm² with 25 TaN surface cells, so $a_{\rm s}=0.0816$ nm². The cell has three Ta planes, two inner N planes and five Cu planes of 36 atoms. Atoms stay at ideal lattice sites, while the distance between the outer Ta plane and the nearest Cu plane is adjusted numerically to minimize the energy at each coverage. Partial coverages use one ordered pattern each. Lattice sums give $g_{\rm Cu}=-1.96462$ eV and $g_{\rm TaN}=-6.13634$ eV.

At full coverage the cell has 180 Cu, 75 Ta and 100 N atoms and an energy of −838.6332 eV. With energies in place of free energies, the numerator of (3) at $\Delta\mu=0$ is

$$-838.6332+180(1.96462)+75(6.13634)=-24.776\ {\rm eV}.$$

Division by $2A=4.0812$ nm² gives −6.071 eV/nm², or −0.973 J/m². The excess is $25/4.0812=6.126$ nm⁻². At the Ta2N limit

$$\gamma=-6.071+6.126(2.4)=8.63\ {\rm eV/nm^2}=1.38\ {\rm J/m^2},$$

and at the gas limit the same line gives 0.05 J/m². These are the two opening values; their difference is $\Gamma$ times the window width. All six terminations are:

| $\theta$ | gap (nm) | $\gamma$, Ta2N limit (J/m²) | $\gamma$, gas limit (J/m²) |
|---|---|---|---|
| 0 | 0.232 | 1.67 | 3.00 |
| 0.2 | 0.254 | 1.85 | 2.65 |
| 0.4 | 0.265 | 1.73 | 2.00 |
| 0.6 | 0.271 | 1.60 | 1.33 |
| 0.8 | 0.274 | 1.49 | 0.69 |
| 1 | 0.276 | 1.38 | 0.05 |

The tantalum-terminated cell has 50 N atoms and an energy of −711.3756 eV. By (7), the full terminations cross at

$$\mu^*=\frac{-838.6332+711.3756}{50}=-2.545\ {\rm eV}.$$

This lies 0.145 eV below the Ta2N limit. With these inputs, the nitrogen termination therefore has the lowest energy of the six rigid structures throughout the window. This ranking holds only for the partial patterns chosen, as shown below.

With all atoms held at ideal sites, none of the four partial structures has the lowest energy at any potential. At the crossing both full terminations cost 1.53 J/m², while the partial ones cost 1.57 to 1.76 J/m². The smallest margin is only 0.045 J/m², and it depends on the pattern. In the mismatched cell the overlayer sites are not equivalent, and the most weakly bound nitrogen atom is held by only 1.73 eV. Removing the weakest atoms one by one gives, at $\theta=0.8$, 1.22 J/m² at the crossing and 1.14 J/m² at the Ta2N limit, below both full terminations. Even on the rigid lattice, such patterns undercut the full nitrogen layer for $\Delta\mu$ below about −1.6 eV. The first fifth of the nitrogen layer already opens about half of the total increase in gap. The copper plane moves as a whole here, so a few nitrogen atoms also lift it away from the tantalum still exposed. Atoms free to move singly would make this effect smaller.

## Negative interface energy

The intercept −0.973 J/m² is no allowed interface energy here, since $\Delta\mu=0$ lies outside the window. For the rigid lattice the line reaches zero at $\Delta\mu=-0.99$ eV, only 0.05 eV above the gas limit. By (15), this corresponds to about 6 mTorr at 673 K.

Beyond that point, creating more well-separated interfaces would lower the grand potential. Copper and TaN as separate bulk phases would then be unstable against a finely dispersed mixture, and the list of bulk phases behind (13) would be incomplete. At 760 Torr and the same temperature, (15) gives −0.65 eV and the line gives −0.34 J/m². The bulk inequalities permit this potential, but the interface model is not consistent with stable bulk phases there.

## How far the result can be trusted

Two inputs decide the predicted termination. The first is the nitrogen energy zero: raising it moves the crossing (7) up by the same amount. If tantalum metal is described by the same Ta–Ta pair energy, which places fcc below the real bcc structure, the model gives about −4.1 eV for the formation of TaN from the fcc metal, instead of the −2.6 eV used for the window. Raising the zero by the missing 1.5 eV would put the crossing near −1.0 eV, at the top of the window. The tantalum termination would then be favoured over the full nitrogen termination.

The second is adhesion. Pulling the slabs apart to a gap of 1.0 nm, without relaxation or exchange of atoms, costs 2.61 J/m² for the tantalum termination and 4.15 J/m² for the nitrogen termination. In practice copper adheres better to tantalum than to TaN, which is one reason for placing a tantalum liner between them. The model's larger value for the nitrogen side is therefore suspect.

At fixed free-surface energies $\sigma$, the work of adhesion is $W=\sigma_{\rm TaN}+\sigma_{\rm Cu}-\gamma$, so a reduction of $W$ raises $\gamma$ equally. If the nitrogen value fell to 2.61 J/m², its interface energy would rise by 1.54 J/m² = 9.6 eV/nm². The two full terminations differ in $\Gamma$ by 12.25 nm⁻², so their crossing would rise by $9.6/12.25=0.78$ eV, to −1.76 eV. That is well inside the window. The predicted termination thus depends on an adhesion energy that this model does not establish.

Relaxation of individual atoms is also missing, and it is not small. In the same pair model, letting the nitrogen overlayer and the outer tantalum atoms move singly, with the copper slab free to shift as a whole, lowers $\gamma$ by about 0.1 J/m² at $\theta=0$ and 0.8 J/m² at $\theta=1$. The crossing of the two full terminations falls to about −2.9 eV, where partial coverage is now stable; at the Ta2N limit the tabulated $\theta=0.8$ pattern (0.49 J/m²) also lies below full coverage (0.62 J/m²). The zero of $\gamma$ at full coverage moves to about −1.8 eV, inside the window. Freeing the next nitrogen plane and the two nearest copper planes as well brings the reduction at $\theta=1$ to about 1.55 J/m². About 0.2 J/m² of this is bulk relaxation and no interface property: at the fixed in-plane spacing, the model's copper contracts by 5% and its TaN by 2% along the normal. With bulk references relaxed in the same way, the nitrogen termination has an energy near zero at the Ta2N limit (+0.04 J/m² in this cell, −0.12 J/m² in a thicker one with all atoms free) and a negative one over the rest of the window. With these parameters, the relaxed model therefore does not keep copper and TaN stable as separate phases. The absolute energies in the table therefore belong to the rigid lattice. The slope (4) depends only on composition and is unchanged.

Other corrections can be estimated separately:

- Moving the outer Ta planes as rigid layers, with any nitrogen overlayer, lowers $\gamma$ by 0.05 J/m² at $\theta=0$ and 0.01 J/m² at $\theta=1$.
- Softening three modes per interfacial nitrogen atom from 60 to 45 meV would lower $\gamma$ at full coverage by 0.10 J/m². This alone exceeds the 0.05 J/m² found at the gas limit.
- Ideal mixing of filled and empty sites lowers $\gamma$ by at most $kT\ln2/a_{\rm s}=0.08$ J/m², at half coverage.
- One extra nitrogen atom in the solids of (11), with three 60 meV modes, shifts the lower limit by a thermal term $3kT\ln(1-e^{-\hbar\omega/kT})=-0.08$ eV. This assumes that the formation energies already include zero-point energy; if they do not, the solid's +0.09 eV is largely offset by the 0.07 eV zero-point energy of half an N2 molecule, and the net shift is about −0.06 eV.
- If the film is a TaN polymorph 0.2 eV per formula unit higher in energy, the lower limit rises by twice that amount, to −2.0 eV, and by (14) the Ta3N5 limit falls by 1.5 times that amount, to −0.9 eV. Ta3N5 replaces gas as the upper limit for an offset above about 0.3 eV, and the window closes near 0.5 eV. This matters here: −2.6 eV is close to the value for stable hexagonal TaN, and the rocksalt form modelled above lies higher.

The temperature is typical of interconnect processing. The pressure is closer to reactive sputtering than to an anneal near atmospheric pressure. Real barriers are often amorphous or fine-grained and vary in composition, and charge transfer at the metal–nitride contact is absent from the pair model. A barrier buried under copper may also exchange little nitrogen with the gas. Its potential is then set by the film's composition and its solid neighbours, and the gas value remains an upper bound against N2 formation at the stated pressure.
